The cubic temperature law of the boundary conductance

When two solids in contact hold phonons at temperatures T₁ and T₂, a net energy flux q crosses their boundary. The boundary conductance G is the limit of q/(T₁ − T₂) as both temperatures approach a common value T, and 1/G is the boundary resistance. We find G in closed form for a model with one acoustic branch on each side. We then derive the law for any number of branches and use it to measure the model's share of the full conductance.

1. A model with one branch

Solid 1 fills the half-space z < 0 and solid 2 the half-space z > 0. The premises are these.

(a) Each solid is an isotropic, lossless, linear elastic continuum whose density ρᵢ and elastic moduli do not depend on temperature. Its dispersion is linear at all frequencies.

(b) The boundary is flat and rigidly bonded, so that displacement and traction are continuous across it.

(c) The phonons that approach the boundary from solid i have the Bose distribution f(ω, Tᵢ) = 1/[exp(ħω/k_B Tᵢ) − 1]. This defines T₁ and T₂.

(d) Energy crosses the boundary as phonons. Electrons are not part of the model.

Take a wave of angular frequency ω with its wave vector in the xz plane and its displacement u along y, a shear-horizontal (SH) wave. The reflection y → −y leaves the solids, the boundary and the wave vector unchanged. It reverses this displacement and preserves displacements in the xz plane, so the boundary cannot mix the two kinds of motion. The SH waves therefore form a closed problem with a single scalar field,

μᵢ∇²u + ρᵢω²u = 0,

where μᵢ is the shear modulus. The shear speed is vᵢ = √(μᵢ/ρᵢ), the impedance is Zᵢ = ρᵢvᵢ, and the traction on a plane of constant z is μᵢ ∂u/∂z. We label the solids so that v₁ < v₂, and choose phases so that exp(ikz) with k > 0 travels toward +z.

The boundary conditions hold at every x, so the incident, reflected and transmitted waves share one wave number ωs along the boundary. With the angles θᵢ measured from the normal, this is Snell's law,

s = sin θ₁/v₁ = sin θ₂/v₂.

The normal wave number is ωbᵢ, where bᵢ = √(1/vᵢ² − s²) = cos θᵢ/vᵢ. For s > 1/vᵢ we take the root to be positive imaginary, so that the wave decays away from the boundary. For unit incident amplitude the field is

u = exp(iωsx) [exp(iωb₁z) + A_r exp(−iωb₁z)] for z < 0,

u = A_t exp(iωsx) exp(iωb₂z) for z > 0.

Write ζᵢ = μᵢbᵢ = Zᵢ cos θᵢ. Continuity of displacement and traction gives 1 + A_r = A_t and ζ₁(1 − A_r) = ζ₂A_t, whence

A_r = (ζ₁ − ζ₂)/(ζ₁ + ζ₂), A_t = 2ζ₁/(ζ₁ + ζ₂).

A wave of amplitude A carries the mean energy flux ½ω²|A|² Re ζ along the normal. The transmitted fraction of the incident flux, which is the transmission probability of a phonon, is thus

t = 4ζ₁ζ₂/(ζ₁ + ζ₂)² for s < 1/v₂. (1)

For 1/v₂ < s < 1/v₁ the quantity ζ₂ is imaginary, |A_r| = 1 and t = 0. Transmission from solid 1 is confined to a cone with the critical angle θ_c = arcsin(v₁/v₂).

Two properties of Eq. (1) are needed below. It is symmetric in the two solids, so at given s the probability is the same in both directions. It also contains no frequency, because ω has cancelled from the boundary conditions.

2. Counting the modes

Impose periodic boundary conditions along a boundary of area L². Each allowed wave vector k∥ in the plane of the boundary labels a one-dimensional channel. In a length ℓ of such a channel there are ℓ dk_z/2π incoming modes in the interval dk_z. Each holds the thermal energy ħωf and delivers it at the rate (∂ω/∂k_z)/ℓ. The group velocity converts dk_z into dω, and the net power through the channel is

∫ (dω/2π) ħω t [f(ω, T₁) − f(ω, T₂)],

where the symmetry of t has been used. At fixed frequency |k∥| = ωs, so the number of channels per unit area in the interval ds is

2π|k∥| d|k∥|/(2π)² = ω² s ds/2π.

Since t depends on s and not on ω, the sum over channels and the integral over frequency separate:

q = (S/4π²) ∫₀^∞ ħω³ [f(ω, T₁) − f(ω, T₂)] dω, (2)

S = ∫ t s ds, taken from s = 0 to 1/v₂.

Substitute ξ = ħω/k_B Tᵢ in each term and use ∫₀^∞ ξ³ dξ/(e^ξ − 1) = π⁴/15. The result is

q = (π²k_B⁴/60ħ³) S (T₁⁴ − T₂⁴). (3)

By Snell's law s ds = cos θ₁ sin θ₁ dθ₁/v₁² = cos θ₂ sin θ₂ dθ₂/v₂². The constant S can therefore be written from either side:

S = Γ₁/v₁² = Γ₂/v₂², Γᵢ = ∫ t cos θᵢ sin θᵢ dθᵢ, (4)

with θᵢ running from 0 to π/2. Differentiating Eq. (3) with respect to T₁ at T₁ = T₂ = T gives the conductance of the SH branch,

G_SH = (π²k_B⁴T³/15ħ³) Γ₁/v₁². (5)

The exponent can be read from Eq. (2), where each factor of ω becomes a factor of temperature on substituting ξ. The phonon energy ħω and the interval dω supply two powers. The number of open channels grows as ω² and supplies two more, and differentiation with respect to temperature removes one. Under premises (a) to (d), Eq. (5) holds at every temperature.

For two identical solids t = 1 and Γ₁ = 1/2. The conductance is then still finite, because premise (c) assigns the two temperatures to the incoming phonons.

3. The angular integral in closed form

Two ratios determine Γ₁:

n = v₁/v₂ < 1, m = μ₂/μ₁.

Use y = b₂/b₁ as the variable. It falls from n at normal incidence to 0 at the critical angle. Equation (1) becomes t = 4my/(1 + my)². Snell's law gives y² = (n² − sin²θ₁)/cos²θ₁, so that

cos²θ₁ = (1 − n²)/(1 − y²),

cos θ₁ sin θ₁ dθ₁ = −(1 − n²) y dy/(1 − y²)².

The integrand is now rational:

Γ₁ = 4m(1 − n²) J, J = ∫₀ⁿ y² dy/[(1 + my)²(1 − y²)²]. (6)

For m ≠ 1 it has three distinct double poles, at y = 1, −1 and −1/m. Expanding about each of them gives the partial fractions

α₊/(1 − y)² + α₋/(1 + y)² + α₀/(1 + my)² + β₊/(1 − y) + β₋/(1 + y) − mβ₀/(1 + my),

with the coefficients

α₊ = 1/[4(m + 1)²], α₋ = 1/[4(m − 1)²], α₀ = m²/(m² − 1)²,

β₊ = (m − 1)/[4(m + 1)³], β₋ = (m + 1)/[4(m − 1)³], β₀ = 2m(m² + 1)/(m² − 1)³.

Integration term by term yields

J = α₊n/(1 − n) + α₋n/(1 + n) + α₀n/(1 + mn) − β₊ ln(1 − n) + β₋ ln(1 + n) − β₀ ln(1 + mn). (7)

The integral in Eq. (6) is continuous in m, so its value at m = 1 is the limit of Eq. (7). Equations (5) to (7) solve the model.

As n → 1, the factor 1 − n² removes every term of Eq. (7) except the first, and Γ₁ → 2m/(m + 1)². This is half the transmission probability at normal incidence, as it must be when there is no refraction and t is the same at all angles. For any n, the inequality t ≤ 1 inside the critical cone gives Γ₁ ≤ n²/2.

4. Numbers for aluminium on quartz

We build two isotropic model solids from the Voigt averages, which are the orientation averages of the elastic constants at uniform strain. With

P = C₁₁ + C₂₂ + C₃₃, Q = C₁₂ + C₁₃ + C₂₃, R = C₄₄ + C₅₅ + C₆₆,

the shear modulus is μ = (P − Q + 3R)/15 and the longitudinal modulus is Λ = (3P + 2Q + 4R)/15. The longitudinal speed is √(Λ/ρ).

Solid 1 stands for aluminium. The compiled room-temperature values (Blaschke) are C₁₁ = 106.75 GPa, C₁₂ = 60.41 GPa and C₄₄ = 28.34 GPa. Cubic symmetry makes the three terms of each sum equal. The density is an assumed parameter, ρ₁ = 2700 kg/m³.

Solid 2 stands for quartz. The compiled room-temperature values (Xie 2023) are C₁₁ = 86.79 GPa, C₃₃ = 105.49 GPa, C₁₂ = 6.986 GPa, C₁₃ = 11.75 GPa and C₄₄ = 58.32 GPa. Trigonal symmetry gives C₂₂ = C₁₁, C₂₃ = C₁₃, C₅₅ = C₄₄ and C₆₆ = (C₁₁ − C₁₂)/2. The compiled lattice constants (Sutter 2016) are a = 4.9137 Å and c = 5.4047 Å. The density follows from the hexagonal cell volume (√3/2)a²c, an assumed content of 3 SiO₂ units per cell, and the masses 28.085 amu for Si and 15.999 amu for O.

By premise (a) these values are used unchanged at T = 0.5 K. The results below belong to this pair of model solids.

Quantity | Solid 1 (aluminium) | Solid 2 (quartz)
ρ (kg/m³) | 2700 | 2649
μ (GPa) | 26.3 | 47.9
Λ (GPa) | 111 | 102
shear speed (km/s) | 3.12 | 4.25
longitudinal speed (km/s) | 6.41 | 6.19
Z (kg m⁻² s⁻¹) | 8.42 × 10⁶ | 1.13 × 10⁷

The two ratios are n = 0.7336 and m = 1.822, and the critical angle is 47.2°. Equations (7), (6) and (4) give

J = 0.0774, Γ₁ = 0.261, Γ₂ = 0.484.

The fraction of the incident SH energy that passes from solid 1 into solid 2 is 2Γ₁ = 0.521, although the transmission probability at normal incidence is t(0) = 0.979. The difference comes mainly from the critical cone. A fraction 1 − n² = 0.462 of the incident energy arrives outside the cone and is totally reflected, whereas the fraction reflected inside the cone is n² − 2Γ₁ = 0.017.

Equation (5) now gives

G_SH/T³ = 546 W m⁻² K⁻⁴,

and G_SH = 68.2 W m⁻² K⁻¹ at 0.5 K.

5. The general statement

Let solid 1 have several isotropic branches j with linear dispersion and speeds c_j. Let t_j(θ) be the probability that a phonon of branch j, incident at the angle θ, crosses into any branch of solid 2. Assume that the crossing conserves the phonon's frequency and that t_j depends neither on frequency nor on temperature. Keep premises (c) and (d).

Branch j has ω²/(2π²c_j³) modes per unit volume and unit angular frequency, so its thermal energy density is

U_j = π²k_B⁴T⁴/(30ħ³c_j³).

A fraction ½ sin θ dθ of the phonons travels at angles within dθ, and these approach the boundary at the speed c_j cos θ. The flux from solid 1 into solid 2 is therefore

q₁₂(T₁) = ½ Σ_j c_j U_j(T₁) Γ_j,

Γ_j = ∫ t_j(θ) cos θ sin θ dθ, taken from θ = 0 to π/2.

The reverse flux q₂₁ is a function of T₂ and does not depend on T₁. At equal temperatures the net flux vanishes, so q₂₁ and q₁₂ are the same function of temperature. Hence q = q₁₂(T₁) − q₁₂(T₂), and G = dq₁₂/dT is

G = (π²k_B⁴T³/15ħ³) Σ_j Γ_j/c_j². (8)

The speeds and the angles in Eq. (8) belong to the incident side. Either solid may serve as that side. If solid 2 also has linear isotropic branches with frequency-independent transmission, and primes mark its quantities, then

Σ_j Γ_j/c_j² = Σ_j Γ′_j/c′_j². (9)

The model reproduces both statements. Equation (5) is Eq. (8) with the single term c_j = v₁ and Γ_j = Γ₁, and the prefactor found by counting channels equals the one found from the energy density. Equation (4) is Eq. (9) for one branch. In the model it followed from Snell's law and the symmetry of t, while in the general argument it follows from equilibrium.

Each Γ′_j is at most 1/2. For an isotropic solid 2, with two shear branches and a longitudinal branch of speed c′_L, Eqs. (8) and (9) therefore give the ceiling

G ≤ G_max = (π²k_B⁴T³/30ħ³)(2/v₂² + 1/c′_L²). (10)

6. The other two branches

To evaluate the whole sum in Eq. (8) under premises (a) to (d), we need the waves polarised in the xz plane: the longitudinal (L) wave and the shear-vertical (SV) wave. Their normal wave numbers are ωaᵢ and ωbᵢ, with a₁ = √(1/c_L² − s²), a₂ = √(1/c′_L² − s²) and the same choice of roots as before. Describe each wave by the four quantities that must be continuous, (u_x, u_z, σ_xz/iω, σ_zz/iω), where σ is the stress. With g = ρ − 2μs², Hooke's law gives, for waves travelling toward +z,

L: (s, a, 2μsa, g), SV: (b, −s, g, −2μsb).

Reversing the signs of a and b gives the reflected waves. A superposition with amplitudes X (L) and Y (SV) carries the normal flux ½ω²ρ(|X|² Re a + |Y|² Re b), since the cross terms cancel.

Let X₀, Y₀ be the incident amplitudes, X_r, Y_r the reflected ones and X, Y the transmitted ones. The conditions on u_x and σ_zz determine X₀ + X_r and Y₀ − Y_r in terms of X and Y. The other two conditions determine X₀ − X_r and Y₀ + Y_r. Adding the results eliminates the reflected amplitudes and leaves

M₁₁X + M₁₂Y = 2ρ₁a₁X₀, M₂₁X + M₂₂Y = 2ρ₁b₁Y₀,

where, with d = 2(μ₂ − μ₁),

M₁₁ = (ρ₂ − ds²)a₁ + (ρ₁ + ds²)a₂,

M₂₂ = (ρ₂ − ds²)b₁ + (ρ₁ + ds²)b₂,

M₁₂ = s(ρ₂ − ρ₁ − ds² − da₁b₂),

M₂₁ = −s(ρ₂ − ρ₁ − ds² − da₂b₁).

Solving for one incident wave at a time and dividing the transmitted flux by the incident flux gives

t_L = 4ρ₁ρ₂a₁ (|M₂₂|² Re a₂ + |M₂₁|² Re b₂)/|det M|²,

t_SV = 4ρ₁ρ₂b₁ (|M₁₂|² Re a₂ + |M₁₁|² Re b₂)/|det M|². (11)

The frequency has again cancelled, so Eq. (8) applies. We integrate Eq. (11) numerically, with s = sin θ/c_L for the L wave and s = sin θ/v₁ for the SV wave. At 0.5 K the three terms are as follows.

Branch in solid 1 | c_j (km/s) | Γ_j | Contribution to G (W m⁻² K⁻¹)
SH | 3.12 | 0.261 | 68.2
SV | 3.12 | 0.244 | 63.8
L | 6.41 | 0.453 | 28.1

Their sum is

G = 160 W m⁻² K⁻¹, G/T³ = 1280 W m⁻² K⁻⁴,

and the boundary resistance is 0.00624 m² K/W. The one-branch model supplies 42.6 percent of G. This share is the same at every temperature, because all three terms vary as T³. The total is 92.0 percent of the ceiling of Eq. (10), G_max = 174 W m⁻² K⁻¹.

The same coefficient fixes the response to a finite flux, since q = ¼(G/T³)(T₁⁴ − T₂⁴). A flux of 10 W/m² into solid 2 at T₂ = 0.5 K requires T₁ − T₂ = 0.0533 K. The linear relation q/G, with G taken at T₂, gives the larger value 0.0624 K, because it leaves out the growth of the conductance between T₂ and T₁.

7. Finite bond stiffness and a finite spectrum

The one-branch model also shows how the cubic law becomes a low-temperature limit when premise (b) or (a) is relaxed. Differentiating Eq. (2) with respect to temperature shows that the frequencies contribute to G_SH with the weight

w(ξ) = ξ⁴e^ξ/(e^ξ − 1)², ξ = ħω/k_B T.

Integration by parts reduces its moments to Bose integrals:

∫₀^∞ w dξ = 4π⁴/15, ∫₀^∞ ξ²w dξ = 16π⁶/21.

First replace the rigid bond by a massless layer of springs with shear stiffness κ per unit area. The traction stays continuous and equals κ times the jump in displacement:

ζ₁(1 − A_r) = ζ₂A_t, iωζ₂A_t = κ(A_t − 1 − A_r).

These conditions give A_t = 2ζ₁/(ζ₁ + ζ₂ − iωζ₁ζ₂/κ). Inside the critical cone the transmission probability becomes

t_κ = t/(1 + ω²τ²), τ = ζ₁ζ₂/[κ(ζ₁ + ζ₂)],

and outside the cone it remains zero. Both ζ₁ and ζ₂ decrease as s grows, so τ takes its largest value at normal incidence, τ₀ = Z₁Z₂/[κ(Z₁ + Z₂)]. It follows that t(1 − ω²τ₀²) ≤ t_κ ≤ t at every angle. Averaging with the weight w, for which the mean of ξ² is 20π²/7, bounds the SH conductance G_κ of the compliant boundary:

0 ≤ 1 − G_κ/G_SH ≤ (20π²/7)(k_B Tτ₀/ħ)². (12)

For any κ > 0, the ratio G_κ/T³ thus tends to the coefficient of Eq. (5) as T → 0, and that limit does not contain the bond stiffness. Take an assumed stiffness of 10 N/m per bond and an assumed density of 10¹⁹ bonds per m². Then κ = 1.00 × 10²⁰ N/m³ and τ₀ = 4.82 × 10⁻¹⁴ s. At 0.5 K the right side of Eq. (12) is 2.8 × 10⁻⁴, and it stays below 1 percent up to 3.0 K.

Now keep the rigid bond and end the transmitted spectrum at a Debye cutoff ω = k_B Θ/ħ. This removes the part of the weight above ξ_D = Θ/T. There w ≤ ξ⁴ exp(−ξ)/[1 − exp(−ξ_D)]², so the fraction of the conductance that is lost is at most

(15/4π⁴)(ξ_D⁴ + 4ξ_D³ + 12ξ_D² + 24ξ_D + 24) exp(−ξ_D)/[1 − exp(−ξ_D)]².

With Θ set to the compiled Debye temperature of aluminium, 428 K (Wikipedia), ξ_D = 856 at 0.5 K, and the decimal logarithm of this bound is −361. The two bounds vanish as k_B Tτ₀/ħ → 0 and T/Θ → 0 respectively, and in these limits the modified models return to the cubic law of Eq. (5).